Why the fourth-order Kane expansion fails at high energy

An electron enters the channel of a short InGaAs transistor almost at rest and falls through a potential drop of 0.3 V on its way to the drain. If it suffers no collision, it arrives with a kinetic energy of 0.3 eV. The conduction band is no longer parabolic at such an energy, so the parabola needs a correction. A convenient one is the next term in the wavevector k, of fourth order. The term is small near the band edge and has the correct sign. Is it safe to use it all the way to the drain?

**The band and its truncation**

Take one isotropic conduction-band valley and measure the energy E from its minimum. Let m be the effective mass at the minimum and write

γ = ħ²k²/(2m).

This would be the energy if the band were parabolic. The Kane law with one nonparabolicity parameter α > 0 is

E(1 + αE) = γ.  (1)

To expand it for small k, put E = γ + cγ² + O(γ³) into E + αE² = γ. Since E² = γ² + O(γ³), this gives

γ + cγ² + αγ² + O(γ³) = γ.

The terms in γ² must cancel, so c = −α. The band truncated at fourth order in k is therefore

E₄ = γ − αγ².  (2)

**A flight that ends in the wrong place**

Take m = 0.042 free-electron masses and α = 1.2 /eV, rough typical values for InGaAs with an indium share near 0.53. Then ħ²/(2m) = 0.9071 eV nm². The channel is 30 nm long and carries a uniform field F = 100 kV/cm, which is 0.01 V/nm, so the whole drop is 0.3 V.

Let x be the distance travelled along the electric force, whose magnitude is eF. The semiclassical equations of motion are

ħ dk/dt = eF,  dx/dt = v = (1/ħ) dE/dk.

The energy then changes at the rate

dE/dt = (dE/dk)(dk/dt) = (ħv)(eF/ħ) = eF dx/dt.

For a start from rest at x = 0 this integrates to

E(k) = eFx.  (3)

Equation (3) holds for any band, so it may be used with (1) or with (2).

With the truncated band, E₄ has a largest value. Differentiating (2) with respect to γ gives

dE₄/dγ = 1 − 2αγ,

which vanishes at γ = 1/(2α) = 1/2.4 = 0.4167 eV. There

E₄ = 1/(2α) − α/(4α²) = 1/(4α) = 0.2083 eV,

and the wavevector is k = √(0.4167/0.9071) = 0.678 /nm. By (3), the electron cannot get farther than

x = 0.2083 eV / (0.01 eV/nm) = 20.8 nm.

The force keeps increasing k, the band now falls, and the velocity changes sign. The electron runs back towards the source, against the force. It reaches its starting point when E₄ = 0 again. This requires γ = 1/α, twice the turning value, so k is larger by √2. For a start at k = 0 the equation of motion gives ħk = eFt, so the turn comes at t = (0.658 eV fs × 0.678 /nm)/(0.01 eV/nm) = 44.6 fs. Because k grows in proportion to time, the return follows at √2 × 44.6 fs = 63.1 fs.

With the Kane law, the same electron reaches x = 30 nm with E = 0.300 eV. Equation (1) gives

γ = 0.300 × (1 + 1.2 × 0.300) = 0.408 eV.

This is slightly below 0.4167 eV, so the arrival comes slightly before the time of the false turn: 44.6 fs × √(0.408/0.4167) = 44.1 fs. The electron then moves at 1.07 × 10⁸ cm/s. At the same instant its truncated counterpart has the same k, sits near 20.8 nm and has almost stopped.

One model delivers the electron to the drain and the other returns it to the source. The field, the mass and α are the same in both, so the difference comes from the terms dropped in (2).

Halving the field moves the false turning point to 41.7 nm, beyond the end of the channel. The energy at the turn is unchanged, since (3) makes the distance 1/(4αeF). What counts is the potential drop: a truncated electron starting from rest cannot pass through more than 0.208 V.

**The correct statement**

For an isotropic band with α > 0:

(a) The conduction-band energy of the Kane law rises with k for every k > 0. Its velocity rises too and approaches the finite limit 1/√(2mα).

(b) The fourth-order band rises up to γ = 1/(2α), where its own energy is 1/(4α), and falls without bound beyond that point.

(c) At equal k, with u = αE and E the Kane energy, the two bands are related by

E₄/E = 1 − 2u² − u³,  v₄/v = 1 − 6u² − 4u³.

In (b), 1/(4α) is the energy of the truncated band. The Kane energy at the same k is larger. Solving (1) for its positive root gives

E = [√(1 + 4αγ) − 1]/(2α),  (4)

and with αγ = 1/2 this is (√3 − 1)/(2α) = 0.305 eV in the example.

**Proof of (a), and why the band keeps rising**

The law (1) follows from two levels coupled in proportion to k. Put the upper level at zero, the lower one at −1/α, and let the coupling be Pk. The energies are the roots of

E(E + 1/α) − P²k² = 0.

Multiplication by α gives E + αE² = αP²k². This is the Kane law if αP² = ħ²/(2m), that is, P² = ħ²/(2mα). The conduction band is the upper root. The coupling pushes the two levels apart, and it pushes harder as k grows, so the upper level has no reason to come down within this model.

For the formal proof, differentiate E + αE² = γ with respect to k:

(1 + 2αE) dE/dk = dγ/dk = ħ²k/m.

Hence

v = ħk/[m(1 + 2αE)].  (5)

On the conduction band E ≥ 0, so the denominator is positive and v > 0 for k > 0. To see how v behaves at large k, square the bracket and use (1):

(1 + 2αE)² = 1 + 4αE(1 + αE) = 1 + 4αγ.

Since ħ²k² = 2mγ, equation (5) becomes

v² = 2γ/[m(1 + 4αγ)] = 2/[m(1/γ + 4α)].

As γ grows, 1/γ shrinks and v² rises towards 1/(2mα). In the example the limiting velocity is 1.32 × 10⁸ cm/s. It equals P/ħ: once the coupling far exceeds the gap, the energy is nearly Pk, a straight line.

**Proof of (b), and what else the polynomial does**

The derivative 1 − 2αγ is positive below γ = 1/(2α) and negative above it, and γ itself rises with k. This proves the turnover, and its height was found above. At large γ the term −αγ² dominates, so E₄ has no lower bound.

Two further defects follow. Solving (2) for γ at a given energy gives

γ = [1 ± √(1 − 4αE₄)]/(2α).

Above 1/(4α) there is no real solution, so the model has no travelling states there. Between zero and 1/(4α) there are two solutions, and the one with the plus sign is spurious. Moreover, a Boltzmann factor exp(−E₄/k_BT) summed over all k diverges, because E₄ falls without bound. A thermal average that keeps (2) in the exponent must therefore cut k off, and the cut-off is an extra assumption. Expanding the factor to first order in α, as exp(−γ/k_BT)(1 + αγ²/k_BT), avoids the cut-off and gives a finite sum.

The velocity gives an earlier warning. From (2),

v₄ = (1/ħ)(dγ/dk)(1 − 2αγ) = (ħk/m)(1 − 2αγ).

Since γ is proportional to k², the product k(1 − 2αγ) has the derivative 1 − 6αγ with respect to k. The velocity therefore peaks at γ = 1/(6α). There ħk = √(2mγ) = √(m/(3α)) and the bracket is 2/3, so the peak is

v₄ = (2/3)/√(3mα),

or 0.72 × 10⁸ cm/s in the example. The truncated energy at the peak is 1/(6α) − 1/(36α) = 5/(36α) = 0.116 eV. Beyond this point the truncated electron slows down under an accelerating force, while the Kane electron still gains speed.

**Proof of (c), and the range where truncation serves**

Equation (1) can be written αγ = u + u², and also γ = E(1 + u). Then

E₄/E = (γ/E)(1 − αγ) = (1 + u)(1 − u − u²) = 1 − 2u² − u³.

For the velocity, divide v₄ by (5):

v₄/v = (1 − 2αγ)(1 + 2u) = (1 − 2u − 2u²)(1 + 2u) = 1 − 6u² − 4u³.

In both products the terms linear in u cancel, which is what the fourth-order term was meant to achieve. At small u the relative error of the velocity is three times that of the energy.

In the example the truncated energy is 1 % below the Kane energy at E = 0.058 eV. The velocity is already 1 % low at 0.034 eV. With k_BT = 0.026 eV at 300 K, these are about 2.2 and 1.3 times the thermal energy. The expansion is thus useful near the band edge. As α tends to zero, the range grows without limit and both bands become the parabola.

It is also useful to compare the truncation with no correction at all. Since γ/E = 1 + u, the parabola is too high by the relative amount u. The truncated band is too low by 2u² + u³. The correction improves the energy as long as 2u² + u³ < u, or u² + 2u < 1, which means u < √2 − 1 = 0.414. For larger u the corrected band is worse than the parabola. At the turnover, u = 0.366, little is left of the gain: the parabola gives 0.417 eV, 37 % above the Kane value of 0.305 eV, and the truncated band gives 0.208 eV, 32 % below it.

**Higher orders do not restore the Kane energy at the turnover**

Write y = αE and z = αγ, so that the Kane law reads y = z − y². Insert the series y = c₀z + c₁z² + c₂z³ + … and compare powers. This gives c₀ = 1 and

cₙ = −(c₀cₙ₋₁ + c₁cₙ₋₂ + … + cₙ₋₁c₀).

The coefficients are 1, −1, 2, −5, 14, −42 and so on. Their signs alternate: if the earlier ones do, every product on the right has the sign of (−1)ⁿ⁻¹, and the minus sign in front turns it into (−1)ⁿ. Any truncation that ends on a negative term therefore falls at large k.

The series has a limited range. It comes from the binomial series of √(1 + s) with s = 4αγ, whose successive coefficients have the ratio (1/2 − j)/(j + 1). This tends to −1 as j grows, so the series converges for s < 1 and diverges for s > 1. The boundary is γ = 1/(4α), where (4) gives E = (√2 − 1)/(2α) = 0.173 eV. The turnover has s = 2, twice the boundary value.

The sums at the turnover wavevector show the divergence. To orders k⁴, k⁶, k⁸, k¹⁰ and k¹² they are 0.208, 0.417, 0.156, 0.521 and −0.026 eV, while the Kane energy is 0.305 eV. Each sum in this list misses by more than the one before. The sixth-order band does not turn over, since its derivative 1 − 2z + 6z² has no real zero, but at this k it is as wrong as the parabola: its two correction terms, −z² and 2z³, cancel at z = 1/2.

The remedy is to leave the law unexpanded. Equation (4) gives E from k with one square root, and k = √[2mE(1 + αE)]/ħ gives k from E.

**How this bears on a real channel**

The Kane law is itself an approximation near the zone centre, and its monotonic rise must not be extended to the whole Brillouin zone, where a real band does bend over. The false turnover is far from that region. With a rough lattice constant of 0.587 nm, it lies at 0.063 of 2π divided by the lattice constant, so the reversed flight is not a Bloch oscillation of the crystal. A three-level model that adds the split-off band and the free-electron term, with remote bands left out, gives an energy at the turnover wavevector that is 1.8 % above the Kane value. It too keeps rising there. The size and sign of this shift depend on the parameters. Leaving out the remote bands fixes the coupling energy at about 19 eV. With 22 to 25 eV and a remote-band term that keeps the same mass, the energy lies 2 to 7 % below the Kane value instead, and the band still rises.

The final energy of 0.30 eV lies below the L valleys, roughly 0.5 eV above the minimum, and below the gap of roughly 0.74 eV, so an electron starting from rest reaches neither intervalley transfer nor impact ionization. Tunnelling across the gap needs a potential drop of at least 0.74 V, more than this channel supplies. Even in a longer region with the same field, a two-level estimate with a gap of 0.74 eV puts its probability near 10⁻²³. The exact value depends strongly on the band model: with the gap 1/α = 0.83 eV of the two-level model above, it is smaller by more than four powers of ten. In both cases it is negligible. A real source is degenerate, however. At 10¹⁸ electrons per cm³ its Fermi level is about 0.07 eV above the minimum in this model. An electron launched forward with that energy ends at 0.37 eV in the Kane band, still below the L valleys. In the truncated band it can gain only 0.208 − 0.069 = 0.14 eV and turns back after about 14 nm. These figures hold for this moderate density only. Above about 5 × 10¹⁸ per cm³ the final energy passes 0.5 eV and transfer to the L valleys opens. At 10¹⁹ per cm³, common in real sources, the Fermi level is 0.29 eV and the Fermi wavevector is already 0.98 of the turnover value, so the truncated band fails in the source itself. Confinement in a 10 nm film with hard walls would add about 0.08 eV and likewise use up part of the range.

The flight treats the electron as a point particle, although its wavelength at the turn is 9 nm. The centre of a Gaussian wave packet with a position spread of 5 nm still turns back in the truncated band, but after about 18 nm rather than 20.8 nm. Two further assumptions are that the flight has no collisions and that the field is uniform. An estimate for polar optical phonons, with unit overlap and no screening, gives a collision rate that integrates to 0.27 along the collision-free flight, so a share exp(−0.27), about 76 %, of the electrons would cross without a collision. Alloy and impurity scattering are left out and would lower this share. An electron that emits one phonon of 0.034 eV could descend at most 0.208 + 0.034 = 0.242 V in the truncated band, still short of 0.3 V. A nonuniform field shifts the place of the false turn but not the potential drop at which it occurs, because the argument behind (3) then gives E equal to the potential energy lost.

The numerical output below lists the values for this example.

Values computed for the example and the checks

```
INPUTS (material values rough)
mass = 0.042 m0; alpha = 1.2 /eV; temperature = 300 K
channel length = 30 nm; field = 100 kV/cm
potential drop along channel = 0.300 V
hbar^2/(2m) = 0.9071 eV nm^2
TURNOVER
top of truncated band = 0.2083 eV
wavevector at the top = 0.6777 /nm
parabolic energy at that wavevector = 0.4167 eV
Kane energy at that wavevector = 0.3050 eV
Kane velocity at that wavevector = 1.079e8 cm/s
Kane limiting velocity = 1.321e8 cm/s
peak velocity of truncated band = 0.719e8 cm/s
truncated energy at its velocity peak = 0.1157 eV
RANGE OF USE
Kane energy where truncated energy is 1% low = 0.0579 eV
Kane energy where truncated velocity is 1% low = 0.0336 eV
thermal energy kT = 0.0259 eV
Kane energy at edge of series convergence = 0.1726 eV
sum to order k^4 at the turnover wavevector = 0.2083 eV
sum to order k^6 at the turnover wavevector = 0.4167 eV
sum to order k^8 at the turnover wavevector = 0.1562 eV
sum to order k^10 at the turnover wavevector = 0.5208 eV
sum to order k^12 at the turnover wavevector = -0.0260 eV
FLIGHT FROM REST
truncated carrier turns back at = 20.83 nm
time of turning = 44.61 fs
truncated carrier is back at start after = 63.09 fs
turning distance at half the field = 41.67 nm
Kane carrier crosses channel in = 44.14 fs
Kane energy at channel end = 0.3000 eV
Kane velocity at channel end = 1.075e8 cm/s
NEGLECTED EFFECTS
gap = 0.74 eV; split-off = 0.33 eV; L valley = 0.5 eV (rough)
three-level energy at turnover wavevector = 0.3105 eV
three-level minus Kane, relative = 1.8 %
turnover wavevector / (2 pi / lattice constant) = 0.063
lattice constant = 0.587 nm; LO phonon = 0.034 eV (rough)
static, high-frequency permittivity = 13.9, 11.6 (rough)
phonon collision rate at 0.2 eV = 8.16 /ps
mean phonon collisions in one crossing = 0.268
share crossing without phonon collision = 0.765
tunnelling exponent across the gap = 52.5
tunnelling probability = 1.6e-23
source density = 1e+18 /cm^3
source Fermi level above band minimum = 0.0686 eV
channel-end energy for start at Fermi level = 0.3686 eV
confinement energy in a 10 nm film = 0.0816 eV
```
